Generation current in a deep-depleted MOS capacitor: what changes it, and by how much?

A gate-voltage step drives a model capacitor on p-type silicon into deep depletion. How does the generation current density J just after the step respond when one parameter is changed?

Premises
Traps of density Nₜ and a single level Eₜ fill the depleted layer uniformly, and J counts generation in this layer alone. Let x = (Eₜ − Eᵢ)/kT, n₁ = nᵢeˣ and p₁ = nᵢe⁻ˣ, where Eᵢ is the intrinsic level. The Shockley–Read–Hall net recombination rate is

U = (np − nᵢ²)/[τₚ₀(n + n₁) + τₙ₀(p + p₁)].

Here τₙ₀ = 1/(σₙvₙNₜ) and τₚ₀ = 1/(σₚvₚNₜ), with capture cross sections σ and thermal velocities v. For n ≪ n₁ and p ≪ p₁ throughout the layer, np ≪ n₁p₁ = nᵢ², so

U = −nᵢ/τ_g, τ_g = τₚ₀eˣ + τₙ₀e⁻ˣ.

Integrating −qU over the depletion width W gives J = qnᵢW/τ_g.

The emission rates per trap are eₙ = σₙvₙn₁ and eₚ = σₚvₚp₁. Hence τₚ₀eˣ = nᵢ/(Nₜeₚ) and τₙ₀e⁻ˣ = nᵢ/(Nₜeₙ). Each pair needs one hole emission and one electron emission, and the slower step contributes the larger term.

Starting point
Assumed parameters at 300 K: nᵢ = 10¹⁰ cm⁻³, τₙ₀ = 10⁻⁵ s, τₚ₀ = 4 × 10⁻⁵ s, Eₜ − Eᵢ = +50 meV, acceptor density Nₐ = 10¹⁵ cm⁻³ and surface band bending ψ = 5 V. With the compiled dielectric constant εᵣ = 11.7 (Ioffe Institute), the depletion approximation gives W = √(2εᵣε₀ψ/(qNₐ)) = 2540 nm. Then τ_g = 2.78 × 10⁻⁴ s and J = 1.46 × 10⁻⁹ A/cm².

Predict by reasoning
The hole term is 191 times the electron term, so hole emission limits J. Each change below starts from this state and alters one quantity: σₙ, and with it τₙ₀; σₚ, and with it τₚ₀; Eₜ − Eᵢ; or the temperature, and with it nᵢ. The other listed parameters stay fixed.

1. σₙ doubled: J rises slightly, because the step that speeds up is the fast one.
2. σₚ doubled: J nearly doubles, because the larger term is halved.
3. Eₜ − Eᵢ reversed in sign: electron emission becomes the slow step. Comparing the larger terms alone, J rises by τₚ₀/τₙ₀ = 4.
4. Temperature raised to 330 K: nᵢ rises and the hole term falls, so both effects raise J. Take nᵢ ∝ T^(3/2) exp(−E_g/2kT), with the gap fixed at the compiled 1.12 eV (300 K, Wing 2021). Keeping the hole term alone, J ∝ T^(3/2) exp[−(E_g/2 + Eₜ − Eᵢ)/kT], which predicts a factor of 9.86.

Check by calculation
The full τ_g gives these ratios of new to old J:

1. σₙ doubled: 1.0026, a rise of 0.26 %.
2. σₚ doubled: 1.99.
3. Level reversed: 3.71. The hole term that remains keeps this below the estimate.
4. Temperature raised: 9.83, made up of 8.27 from nᵢ and 1.19 from τ_g.

Which level gives the largest J?
At fixed temperature and cross sections, setting dτ_g/dx = 0 makes the two terms equal:

Eₜ − Eᵢ = (kT/2) ln(τₙ₀/τₚ₀), τ_g = 2√(τₙ₀τₚ₀).

The second derivative of τ_g is τ_g itself, which is positive, so this is a minimum. At 300 K the level lies at Eₜ − Eᵢ = −17.9 meV, and J is 6.95 times its starting value. Since τₚ₀ > τₙ₀, the optimum lies below Eᵢ, where hole emission is faster than at Eᵢ.